# Excess charge and the unequal proton splittings of the anthracene ions: verification in Python

```python
"""
Result under test: proton splittings of the anthracene ions follow
    |a_i| = (Q + K*eps_i) * rho_i
rho_i : pi spin population of carbon i (equal in cation and anion)
eps_i : 1 - pi electron population (opposite in cation and anion)
Q, K  : constants in mT.
A two-orbital C-H fragment models a possible mechanism: carbon hybrid h and
hydrogen 1s, coupling b, level difference delta = E_h - E_s, exchange
kappa between h and the pi orbital, Coulomb shift J per unit pi charge.
Its predictions are
    Q = A_H * 2 b^2 kappa / R^3,   R = sqrt(delta0^2 + 4 b^2)
    K / Q = g + 3 delta0 J / R^2,  g = d ln(kappa) / d eps
The measured splittings are rough two-figure inputs, not results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, gammainc
from pyscf import gto

# ---------- pi system of anthracene, energies in |t| ----------
n_sites = 14
hopping = np.zeros((n_sites, n_sites))
bonds = [(i, (i + 1) % n_sites) for i in range(n_sites)]
bonds += [(4, 13), (6, 11)]
for i, j in bonds:
    hopping[i, j] = hopping[j, i] = -1.0
site_of = {"9": 12, "1": 0, "2": 1}
labels = list(site_of)
sites = np.array([site_of[name] for name in labels])
weights = np.array([2.0, 4.0, 4.0])   # equivalent protons


def mean_field(n_up, n_down, repulsion):
    """Self-consistent unrestricted site populations."""
    orbitals = np.linalg.eigh(hopping)[1]
    up = (orbitals[:, :n_up] ** 2).sum(axis=1)
    down = (orbitals[:, :n_down] ** 2).sum(axis=1)
    change = 1.0
    for _ in range(2000):
        c_up = np.linalg.eigh(hopping + np.diag(repulsion * down))[1]
        c_down = np.linalg.eigh(hopping + np.diag(repulsion * up))[1]
        new_up = (c_up[:, :n_up] ** 2).sum(axis=1)
        new_down = (c_down[:, :n_down] ** 2).sum(axis=1)
        change = max(abs(new_up - up).max(), abs(new_down - down).max())
        up = 0.5 * (up + new_up)
        down = 0.5 * (down + new_down)
        if change < 1e-11:
            break
    assert change < 1e-10
    return up - down, 1.0 - up - down


levels, huckel_orbitals = np.linalg.eigh(hopping)
homo_squares = huckel_orbitals[:, 6] ** 2
populations = {}
for name, repulsion in (("Hueckel", 0.0), ("Hubbard", 1.0)):
    rho_cat, eps_cat = mean_field(7, 6, repulsion)
    rho_an, eps_an = mean_field(8, 7, repulsion)
    assert np.allclose(rho_cat, rho_an, atol=1e-8)
    assert np.allclose(eps_cat, -eps_an, atol=1e-8)
    assert np.all(rho_cat[sites] > 0)
    populations[name] = (rho_cat[sites], eps_cat[sites])
    if repulsion == 0.0:
        assert np.allclose(eps_cat, homo_squares, atol=1e-10)
        assert np.allclose(rho_cat, homo_squares, atol=1e-10)

# ---------- joint fit of both ions ----------
cation = np.array([0.65, 0.31, 0.14])   # rough measured sizes, mT
anion = np.array([0.53, 0.27, 0.15])    # rough measured sizes, mT
rounding = 0.005                        # half a unit of last figure, mT
data = np.concatenate([cation, anion])
both_weights = np.concatenate([weights, weights])


def weighted_fit(columns):
    """Numerical least squares; returns parameters, prediction, rms."""
    root = np.sqrt(both_weights)
    pars = np.linalg.lstsq(columns * root[:, None], data * root,
                           rcond=None)[0]
    prediction = columns @ pars
    rms = np.sqrt(np.sum(both_weights * (data - prediction) ** 2)
                  / both_weights.sum())
    return pars, prediction, rms


fits = {}
for name, (rho, eps) in populations.items():
    x = eps * rho
    zero = np.zeros(3)
    pars, prediction, rms = weighted_fit(np.column_stack(
        [np.concatenate([rho, rho]), np.concatenate([x, -x])]))
    half_sum = (cation + anion) / 2
    half_difference = (cation - anion) / 2
    q_closed = (weights * rho * half_sum).sum() / (weights * rho**2).sum()
    k_closed = (weights * x * half_difference).sum() / (weights * x**2).sum()
    assert np.allclose(pars, [q_closed, k_closed], rtol=1e-9)
    q_error = rounding * (weights * rho).sum() / (weights * rho**2).sum()
    k_error = rounding * (weights * abs(x)).sum() / (weights * x**2).sum()
    common_q, _, rms_common = weighted_fit(
        np.concatenate([rho, rho])[:, None])
    separate_q, _, rms_separate = weighted_fit(np.column_stack(
        [np.concatenate([rho, zero]), np.concatenate([zero, rho])]))
    fits[name] = (pars, prediction, rms, q_error, k_error,
                  common_q, rms_common, separate_q, rms_separate)

h_fit = fits["Hueckel"]
assert h_fit[0][1] > h_fit[4]           # K positive despite rounding
assert h_fit[2] < h_fit[8] < h_fit[6]   # charge law beats both rivals

# Differences at positions 9 and 1: rho^2 law against rho law
difference = cation - anion
ratio = difference[0] / difference[1]
ratio_low = (difference[0] - 2*rounding) / (difference[1] + 2*rounding)
ratio_high = (difference[0] + 2*rounding) / (difference[1] - 2*rounding)
rho_h = populations["Hueckel"][0]
linear_ratio = rho_h[0] / rho_h[1]
quadratic_ratio = linear_ratio ** 2
assert ratio_low < quadratic_ratio < ratio_high
assert not ratio_low < linear_ratio < ratio_high
# The simple law misses the order of the ions at position 2
assert difference[2] < 0 < h_fit[1][2] - h_fit[1][5]


# ---------- exchange between sp2 hybrid and pi orbital ----------
def slater_integral(k, zeta):
    """Radial repulsion integral for R(r) proportional to r exp(-zeta r)."""
    norm = (2 * zeta) ** 5 / 24

    def integrand(r):
        inner = (norm * gamma(5 + k) * gammainc(5 + k, 2 * zeta * r)
                 / (2 * zeta) ** (5 + k))
        return 2 * norm * r ** (3 - k) * np.exp(-2 * zeta * r) * inner

    return quad(integrand, 0, 40, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def exchange(zeta):
    return slater_integral(1, zeta) / 9 + 2 * slater_integral(2, zeta) / 25


# Independent check of the angular factors by Gaussian integrals
carbon = gto.M(atom="C 0 0 0", basis="sto-6g", spin=2, verbose=0)
repulsion_tensor = carbon.intor("int2e", aosym="s1").reshape(5, 5, 5, 5)
hybrid = np.array([0, np.sqrt(1 / 3), np.sqrt(2 / 3), 0, 0])
pi_orbital = np.array([0, 0, 0, 0, 1.0])
kappa_gaussian = np.einsum("pqrs,p,q,r,s->", repulsion_tensor,
                           hybrid, pi_orbital, pi_orbital, hybrid)
kappa_same_zeta = exchange(1.72)        # exponent of this Gaussian basis
# A six-Gaussian expansion is not an exact Slater orbital: allow 1 percent
assert abs(kappa_gaussian / kappa_same_zeta - 1) < 0.01

# ---------- C-H fragment, model parameters in hartree ----------
coupling = 0.24
coulomb_shift = 0.20
bohr = const.physical_constants["Bohr radius"][0]
proton_g = const.physical_constants["proton g factor"][0]
nuclear_magneton = const.physical_constants["nuclear magneton"][0]
contact_field = 1e3 * (2 / 3 * const.mu_0 * proton_g * nuclear_magneton
                       / (np.pi * bohr ** 3))


def zeta_of(eps):
    return (3.25 + 0.35 * eps) / 2      # Slater screening rule


def fragment_q(eps, delta0, rho=1e-3):
    """|splitting|/rho from diagonalizing both spin Hamiltonians."""
    kappa = exchange(zeta_of(eps))
    hydrogen = []
    for sign in (1, -1):
        level = delta0 - coulomb_shift * eps - sign * kappa * rho / 2
        matrix = np.array([[level, -coupling], [-coupling, 0.0]])
        hydrogen.append(np.linalg.eigh(matrix)[1][1, 0] ** 2)
    return -contact_field * (hydrogen[0] - hydrogen[1]) / rho


kappa0 = exchange(zeta_of(0.0))
contraction = 0.35 / 3.25
fragment = {}
for delta0 in (0.10, -0.10):
    gap = np.sqrt(delta0 ** 2 + 4 * coupling ** 2)
    q_formula = contact_field * 2 * coupling ** 2 * kappa0 / gap ** 3
    polarity = 3 * delta0 * coulomb_shift / gap ** 2
    k_formula = q_formula * (contraction + polarity)
    step = 0.01
    k_numeric = (fragment_q(step, delta0)
                 - fragment_q(-step, delta0)) / (2 * step)
    assert abs(fragment_q(0.0, delta0) / q_formula - 1) < 1e-5
    # central difference leaves an error of order step squared
    assert abs(k_numeric / k_formula - 1) < 2e-3
    fragment[delta0] = (gap, q_formula, polarity, k_formula, k_numeric)

# ---------- printed numbers ----------
print(f"Hueckel HOMO, LUMO energies: {levels[6]:.4f}, {levels[7]:.4f} |t|")
print("Hubbard repulsion U: 1.0 |t|")
for name, (rho, eps) in populations.items():
    for k, label in enumerate(labels):
        print(f"{name} position {label}: rho {rho[k]:.4f}, "
              f"eps cation {eps[k]:+.4f}, anion {-eps[k]:+.4f}")
for k, label in enumerate(labels):
    print(f"rough measured position {label}: cation {cation[k]:.2f}, "
          f"anion {anion[k]:.2f} mT")
for name, result in fits.items():
    pars, pred, rms, dq, dk, common, rms1, separate, rms2 = result
    print(f"{name} fit: Q {pars[0]:.3f} (rounding {dq:.3f}) mT")
    print(f"{name} fit: K {pars[1]:.2f} (rounding {dk:.2f}) mT")
    for k, label in enumerate(labels):
        print(f"{name} fitted position {label}: cation {pred[k]:.3f}, "
              f"anion {pred[k + 3]:.3f} mT")
    print(f"{name} rms residual, charge law: {rms:.4f} mT")
    print(f"{name} one common Q: {common[0]:.3f}, rms {rms1:.4f} mT")
    print(f"{name} Q per ion: {separate[0]:.3f}, {separate[1]:.3f}, "
          f"rms {rms2:.4f} mT")
electron_g = abs(const.physical_constants["electron g factor"][0])
bohr_magneton = const.physical_constants["Bohr magneton"][0]
mhz_per_mt = electron_g * bohr_magneton / const.h * 1e-9
print(f"Hueckel Q and K in frequency: {h_fit[0][0] * mhz_per_mt:.1f}, "
      f"{h_fit[0][1] * mhz_per_mt:.0f} MHz")
print(f"difference ratio 9 to 1: {ratio:.2f}, rounding interval "
      f"{ratio_low:.2f} to {ratio_high:.2f}")
print(f"Hueckel predicted ratio: rho law {linear_ratio:.3f}, "
      f"rho^2 law {quadratic_ratio:.3f}")
print(f"free hydrogen contact field: {contact_field:.2f} mT")
print(f"exchange kappa at exponent 1.625: {kappa0:.5f} hartree")
print(f"kappa at exponent 1.72: Slater {kappa_same_zeta:.5f}, "
      f"Gaussian {kappa_gaussian:.5f} hartree")
print(f"fragment b {coupling:.2f}, J {coulomb_shift:.2f} hartree")
print(f"contraction term g: {contraction:.4f}")
for delta0, (gap, q0, polarity, k0, k_num) in fragment.items():
    print(f"fragment delta0 {delta0:+.2f}, R {gap:.4f} hartree: "
          f"Q {q0:.3f} mT")
    print(f"  polarity term {polarity:+.4f}, K formula {k0:+.3f}, "
          f"K numerical {k_num:+.3f} mT")
print("done: every assertion held")
```

It prints:

```
Hueckel HOMO, LUMO energies: -0.4142, 0.4142 |t|
Hubbard repulsion U: 1.0 |t|
Hueckel position 9: rho 0.1934, eps cation +0.1934, anion -0.1934
Hueckel position 1: rho 0.0967, eps cation +0.0967, anion -0.0967
Hueckel position 2: rho 0.0483, eps cation +0.0483, anion -0.0483
Hubbard position 9: rho 0.2286, eps cation +0.1714, anion -0.1714
Hubbard position 1: rho 0.1083, eps cation +0.0885, anion -0.0885
Hubbard position 2: rho 0.0389, eps cation +0.0544, anion -0.0544
rough measured position 9: cation 0.65, anion 0.53 mT
rough measured position 1: cation 0.31, anion 0.27 mT
rough measured position 2: cation 0.14, anion 0.15 mT
Hueckel fit: Q 3.031 (rounding 0.040) mT
Hueckel fit: K 1.64 (rounding 0.19) mT
Hueckel fitted position 9: cation 0.647, anion 0.525 mT
Hueckel fitted position 1: cation 0.308, anion 0.278 mT
Hueckel fitted position 2: cation 0.150, anion 0.143 mT
Hueckel rms residual, charge law: 0.0069 mT
Hueckel one common Q: 3.031, rms 0.0300 mT
Hueckel Q per ion: 3.278, 2.785, rms 0.0126 mT
Hubbard fit: Q 2.654 (rounding 0.033) mT
Hubbard fit: K 1.57 (rounding 0.18) mT
Hubbard fitted position 9: cation 0.668, anion 0.545 mT
Hubbard fitted position 1: cation 0.303, anion 0.272 mT
Hubbard fitted position 2: cation 0.107, anion 0.100 mT
Hubbard rms residual, charge law: 0.0281 mT
Hubbard one common Q: 2.654, rms 0.0405 mT
Hubbard Q per ion: 2.878, 2.429, rms 0.0292 mT
Hueckel Q and K in frequency: 85.0, 46 MHz
difference ratio 9 to 1: 3.00, rounding interval 2.20 to 4.33
Hueckel predicted ratio: rho law 2.000, rho^2 law 4.000
free hydrogen contact field: 50.77 mT
exchange kappa at exponent 1.625: 0.06634 hartree
kappa at exponent 1.72: Slater 0.07022, Gaussian 0.07022 hartree
fragment b 0.24, J 0.20 hartree
contraction term g: 0.1077
fragment delta0 +0.10, R 0.4903 hartree: Q 3.292 mT
  polarity term +0.2496, K formula +1.176, K numerical +1.176 mT
fragment delta0 -0.10, R 0.4903 hartree: Q 3.292 mT
  polarity term -0.2496, K formula -0.467, K numerical -0.467 mT
done: every assertion held
```
